# Correlation Energy of Separated Electron Pairs in Doubles-Only Configuration Interaction: a program that tests the result

```python
# Result under test: for N separated two-level electron pairs, CI with double
# excitations only gives the correlation energy
#     E_D(N) = D - sqrt(D^2 + N K^2)  ->  -K sqrt(N) + D   for large N,
# whereas full CI gives N [D - sqrt(D^2 + K^2)].
# K = (gu|gu) couples g^2 to u^2 in one pair; 2D = E(u^2) - E(g^2).
# Energies are in hartree in the program, except ci_shift, and printed in eV.
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, ci, cc, fci, ao2mo, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
KB_EV = constants.k / constants.e
R_EQ, R_STRETCH, FAR = 0.74, 1.50, 100.0     # angstrom


def mean_field(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def hydrogen_row(bonds, spacing=FAR, basis="sto-3g"):
    """Parallel H2 molecules, one for each bond length, side by side."""
    atoms = []
    for i, bond in enumerate(bonds):
        atoms.append(("H", (i * spacing, 0.0, -bond / 2)))
        atoms.append(("H", (i * spacing, 0.0, bond / 2)))
    return mean_field(atoms, basis)


def pair_parameters(bond):
    mf = hydrogen_row([bond])
    c = mf.mo_coeff
    h = c.T @ mf.get_hcore() @ c
    g = ao2mo.restore(1, ao2mo.kernel(mf.mol, c), 2)
    half_gap = h[1, 1] - h[0, 0] + 0.5 * (g[1, 1, 1, 1] - g[0, 0, 0, 0])
    return half_gap, g[0, 1, 0, 1], mf.e_tot


def cisd_correlation(mf, frozen=None):
    solver = ci.CISD(mf, frozen=frozen)
    solver.conv_tol = 1e-10
    solver.max_cycle = 100
    solver.kernel()
    return solver.e_corr


def fci_correlation(mf):
    solver = fci.FCI(mf)
    solver.conv_tol = 1e-11
    return solver.kernel()[0] - mf.e_tot


def explicit_doubles(half_gaps, couplings):
    """Lowest root and reference weight of the explicit doubles CI matrix."""
    n = len(couplings)
    matrix = np.zeros((n + 1, n + 1))
    matrix[0, 1:] = matrix[1:, 0] = couplings
    matrix[np.arange(1, n + 1), np.arange(1, n + 1)] = 2 * np.array(half_gaps)
    value, vector = eigh(matrix, subset_by_index=[0, 0])
    return value[0], vector[0, 0] ** 2


D, K, hf_eq = pair_parameters(R_EQ)
D2, K2, hf_st = pair_parameters(R_STRETCH)
assert D > 0 and K > 0 and D2 > 0 and K2 > 0


def cid(n):
    return D - np.sqrt(D**2 + n * K**2)


def full(n):
    return n * (D - np.sqrt(D**2 + K**2))


def exponent(n):
    return 0.5 + 0.5 / np.sqrt(1 + n * K**2 / D**2)


def weight(n):
    return 0.5 * (1 + D / np.sqrt(D**2 + n * K**2))


def cid_one_stretched(n):
    """One stretched pair and n-1 spectators, spectators taken collectively."""
    s = K * np.sqrt(n - 1)
    return np.linalg.eigvalsh([[0, s, K2], [s, 2 * D, 0], [K2, 0, 2 * D2]])[0]


def two_pairs_excited(n):
    """Doubles and quadruples in the basis of collective excitations."""
    a, b = K * np.sqrt(n), K * np.sqrt(2 * (n - 1))
    return np.linalg.eigvalsh([[0, a, 0], [a, 2 * D, b], [0, b, 4 * D]])[0]


# Molecular calculations with all singles and doubles, or all excitations
molecular_cisd = {}
for n in (2, 4, 8):
    molecular_cisd[n] = cisd_correlation(hydrogen_row([R_EQ] * n))
    assert abs(molecular_cisd[n] - cid(n)) < 1e-6
for n in (1, 2, 4):
    assert abs(fci_correlation(hydrogen_row([R_EQ] * n)) - full(n)) < 1e-6
mixed = cisd_correlation(hydrogen_row([R_STRETCH] + [R_EQ] * 3))
assert abs(mixed - cid_one_stretched(4)) < 1e-6

# Large explicit CI matrices: energy, weight, exponent and expansion
n_big = 1500
e_big, w_big = explicit_doubles([D] * n_big, [K] * n_big)
assert abs(e_big - cid(n_big)) < 1e-9
assert abs(w_big - weight(n_big)) < 1e-9
root = K * np.sqrt(n_big)
remainder = e_big - (-root + D - D**2 / (2 * root))
assert 0 < remainder < D**4 / (8 * root**3)
e_lo = explicit_doubles([D] * 990, [K] * 990)[0]
e_hi = explicit_doubles([D] * 1010, [K] * 1010)[0]
slope = np.log(e_hi / e_lo) / np.log(1010 / 990)
assert abs(slope - exponent(1000)) < 1e-4

# One stretched pair among many spectators
e_mix = explicit_doubles([D2] + [D] * 299, [K2] + [K] * 299)[0]
assert abs(e_mix - cid_one_stretched(300)) < 1e-9
n_lim = 10**6
change = cid_one_stretched(n_lim) - cid(n_lim)
series = (-(K2**2 - K**2) / (2 * K * np.sqrt(n_lim))
          + K2**2 * (D2 - D) / (K**2 * n_lim))
assert abs(change / series - 1) < 2e-3

# Up to two pairs excited at once, every configuration listed explicitly
n_q = 30
configs = [frozenset(s) for k in range(3)
           for s in itertools.combinations(range(n_q), k)]
index = {s: i for i, s in enumerate(configs)}
h_q = np.diag([2 * D * len(s) for s in configs])
for s in configs:
    for pair in s:
        i, j = index[s], index[s - {pair}]
        h_q[i, j] = h_q[j, i] = K
assert abs(eigh(h_q, eigvals_only=True)[0] - two_pairs_excited(n_q)) < 1e-9
q_ratio = -two_pairs_excited(10**8) / (K * 1e4)
assert abs(q_ratio - np.sqrt(3)) < 2e-3

# Effects absent from the model: more orbitals and finite separation
corr_tz = fci_correlation(hydrogen_row([R_EQ], basis="cc-pvtz"))
inter_pair = fci_correlation(hydrogen_row([R_EQ] * 2, spacing=4.0)) - full(2)

# Silane with one bond stretched, alone or beside a distant silane
SIH, SIH_STRETCH, T_DEP = 1.48, 2.00, 900.0
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
directions = directions / np.sqrt(3)


def silanes(first_bond, spectators):
    atoms = []
    for m in range(1 + spectators):
        shift = np.array([m * FAR, 0.0, 0.0])
        atoms.append(("Si", tuple(shift)))
        for k, direction in enumerate(directions):
            bond = first_bond if (m == 0 and k == 0) else SIH
            atoms.append(("H", tuple(shift + bond * direction)))
    mf = mean_field(atoms, "6-31g*")
    frozen = 5 * (1 + spectators)
    coupled = cc.CCSD(mf, frozen=frozen)
    coupled.conv_tol = 1e-9
    coupled.kernel()
    assert coupled.converged
    e_ci = cisd_correlation(mf, frozen)
    return np.array([mf.e_tot, mf.e_tot + e_ci, mf.e_tot + coupled.e_corr])


sil = {(b, m): silanes(b, m) for b in (SIH, SIH_STRETCH) for m in (0, 1)}
stretch = [sil[SIH_STRETCH, m] - sil[SIH, m] for m in (0, 1)]
size_error = sil[SIH, 1] - 2 * sil[SIH, 0]
assert abs(size_error[0]) < 1e-5 and abs(size_error[2]) < 1e-5
assert abs(stretch[1][2] - stretch[0][2]) < 1e-5
assert size_error[1] > 1e-4
ci_shift = (stretch[1][1] - stretch[0][1]) * EV
assert ci_shift > 0

print(f"H2 bond length: {R_EQ:.2f} angstrom, basis STO-3G")
print(f"Coupling K: {K*EV:.4f} eV")
print(f"Half gap D: {D*EV:.4f} eV")
print(f"Crossover number (D/K)^2: {(D/K)**2:.2f}")
print(f"Exact correlation per pair: {full(1)*EV:.4f} eV")
print("N | CID eV | full CI eV | fraction | exponent | ref. weight")
for n in (1, 2, 4, 8, 20, 100, 1000, 10000):
    print(f"{n} | {cid(n)*EV:.4f} | {full(n)*EV:.4f} | "
          f"{cid(n)/full(n):.4f} | {exponent(n):.4f} | {weight(n):.4f}")
for n, energy in molecular_cisd.items():
    print(f"Molecular CISD, N={n}: {energy*EV:.4f} eV")
print(f"Explicit matrix, N={n_big}: {e_big*EV:.4f} eV")
print(f"-K sqrt(N), N={n_big}: {-root*EV:.4f} eV")
print(f"-K sqrt(N) + D, N={n_big}: {(-root+D)*EV:.4f} eV")
print(f"Measured exponent near N=1000: {slope:.4f}")
print(f"With quadruples, N=1000: {two_pairs_excited(1000)*EV:.4f} eV")
print(f"Quadruples prefactor / K at N=1e8: {q_ratio:.4f}")
print(f"Stretched H2 bond length: {R_STRETCH:.2f} angstrom")
print(f"Stretched K: {K2*EV:.4f} eV")
print(f"Stretched D: {D2*EV:.4f} eV")
hf_stretch = hf_st - hf_eq
exact_stretch = hf_stretch + D2 - np.sqrt(D2**2 + K2**2) - full(1)
print(f"H2 stretch energy, restricted Hartree-Fock: {hf_stretch*EV:.4f} eV")
print(f"H2 stretch energy, full CI, any N: {exact_stretch*EV:.4f} eV")
for n in (1, 2, 10, 100, 10000):
    value = hf_stretch + cid_one_stretched(n) - cid(n)
    print(f"H2 stretch energy, CID, N={n}: {value*EV:.4f} eV")
print(f"H2 correlation, full CI cc-pVTZ: {corr_tz*EV:.4f} eV")
print(f"Inter-pair correlation at 4 angstrom: {inter_pair*EV:.6f} eV")
print(f"CID size error for two H2: {(cid(2)-full(2))*EV:.4f} eV")
print(f"Si-H bond: {SIH:.2f} to {SIH_STRETCH:.2f} angstrom, 6-31G*")
print(f"CISD size error, two silanes: {size_error[1]*EV:.4f} eV")
print(f"CCSD size error, two silanes: {size_error[2]*EV:.6f} eV")
for label, k in (("Hartree-Fock", 0), ("CISD", 1), ("CCSD", 2)):
    print(f"Si-H stretch, {label}, alone: {stretch[0][k]*EV:.4f} eV")
    print(f"Si-H stretch, {label}, 1 spectator: {stretch[1][k]*EV:.4f} eV")
print(f"CISD shift from one spectator: {ci_shift:.4f} eV")
print(f"Rate factor of that shift at {T_DEP:.0f} K: "
      f"{np.exp(-ci_shift/(KB_EV*T_DEP)):.4f}")
print("done: every assertion held")
```

Running it gives:

```
H2 bond length: 0.74 angstrom, basis STO-3G
Coupling K: 4.9310 eV
Half gap D: 21.4885 eV
Crossover number (D/K)^2: 18.99
Exact correlation per pair: -0.5585 eV
N | CID eV | full CI eV | fraction | exponent | ref. weight
1 | -0.5585 | -0.5585 | 1.0000 | 0.9873 | 0.9873
2 | -1.1032 | -1.1170 | 0.9876 | 0.9756 | 0.9756
4 | -2.1550 | -2.2340 | 0.9646 | 0.9544 | 0.9544
8 | -4.1293 | -4.4680 | 0.9242 | 0.9194 | 0.9194
20 | -9.3019 | -11.1700 | 0.8328 | 0.8489 | 0.8489
100 | -32.3001 | -55.8501 | 0.5783 | 0.6997 | 0.6997
1000 | -135.9167 | -558.5008 | 0.2434 | 0.5683 | 0.5683
10000 | -472.0783 | -5585.0083 | 0.0845 | 0.5218 | 0.5218
Molecular CISD, N=2: -1.1032 eV
Molecular CISD, N=4: -2.1550 eV
Molecular CISD, N=8: -4.1293 eV
Explicit matrix, N=1500: -170.6929 eV
-K sqrt(N), N=1500: -190.9763 eV
-K sqrt(N) + D, N=1500: -169.4878 eV
Measured exponent near N=1000: 0.5683
With quadruples, N=1000: -223.1500 eV
Quadruples prefactor / K at N=1e8: 1.7310
Stretched H2 bond length: 1.50 angstrom
Stretched K: 6.2460 eV
Stretched D: 7.0261 eV
H2 stretch energy, restricted Hartree-Fock: 5.6024 eV
H2 stretch energy, full CI, any N: 3.7860 eV
H2 stretch energy, CID, N=1: 3.7860 eV
H2 stretch energy, CID, N=2: 3.8655 eV
H2 stretch energy, CID, N=10: 4.3152 eV
H2 stretch energy, CID, N=100: 5.2425 eV
H2 stretch energy, CID, N=10000: 5.5852 eV
H2 correlation, full CI cc-pVTZ: -1.0712 eV
Inter-pair correlation at 4 angstrom: -0.000174 eV
CID size error for two H2: 0.0138 eV
Si-H bond: 1.48 to 2.00 angstrom, 6-31G*
CISD size error, two silanes: 0.2914 eV
CCSD size error, two silanes: 0.000000 eV
Si-H stretch, Hartree-Fock, alone: 1.4236 eV
Si-H stretch, Hartree-Fock, 1 spectator: 1.4236 eV
Si-H stretch, CISD, alone: 1.2268 eV
Si-H stretch, CISD, 1 spectator: 1.2714 eV
Si-H stretch, CCSD, alone: 1.1860 eV
Si-H stretch, CCSD, 1 spectator: 1.1860 eV
CISD shift from one spectator: 0.0446 eV
Rate factor of that shift at 900 K: 0.5629
done: every assertion held
```
